# Steady ionic current through identical hopping barriers in a thin oxide: a program that tests the result

```python
"""
Steady hopping flux through N identical barriers in a uniform field:
  J = 2 R sinh(g) [n0 - nN exp(-2 N g)] / [1 - exp(-2 N g)]
n0, nN : fixed areal defect densities on the first and last planes
R      : zero-field hop rate, nu exp(-W/kT)
g      : q E a / kT, with a = half the distance between planes
The formula is tested against direct solutions of the rate equations.
Energies are in eV, lengths in nm, areal densities in cm^-2 unless stated.
For negative vacancies, V is the drop of vacancy energy divided by e.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar


def closed_flux(n0, nN, g, N):
    """Derived flux divided by R."""
    if g == 0:
        return (n0 - nN) / N
    return 2*np.sinh(g)*(n0 - nN*np.exp(-2*N*g)) / (-np.expm1(-2*N*g))


def uniform_energies(g, N):
    """Well and barrier-top energies in kT, zero-field barrier removed."""
    return -2*g*np.arange(N + 1), -g*(2*np.arange(1, N + 1) - 1)


def master_solution(n0, nN, well, top):
    """Solve the balance of gains and losses on every interior plane."""
    forward = np.exp(well[:-1] - top)
    backward = np.exp(well[1:] - top)
    matrix = (np.diag(-(backward[:-1] + forward[1:]))
              + np.diag(backward[1:-1], 1) + np.diag(forward[1:-1], -1))
    source = np.zeros(len(top) - 1)
    source[0] += forward[0]*n0
    source[-1] += backward[-1]*nN
    n = np.concatenate(([n0], np.linalg.solve(matrix, -source), [nN]))
    flux = forward*n[:-1] - backward*n[1:]
    return n, flux, matrix, source


# Flux and profile against the linear rate equations
worst_flux = 0.0
for N in (2, 5, 12):
    for g in (-0.8, -0.05, 0.0, 0.3, 1.7):
        for n0, nN in ((3.0, 1.0), (0.2, 2.0), (1.0, 0.0)):
            n, flux, _, _ = master_solution(n0, nN, *uniform_energies(g, N))
            formula = closed_flux(n0, nN, g, N)
            scale = max(abs(formula), 1e-3)
            worst_flux = max(worst_flux, np.max(abs(flux - formula))/scale)
            k = np.arange(N + 1)
            shape = k/N if g == 0 else np.expm1(2*g*k)/np.expm1(2*g*N)
            assert np.allclose(n, n0 + (nN - n0)*shape, rtol=1e-8, atol=1e-10)
assert worst_flux < 1e-8

# An initially empty film approaches the derived flux; decay spectrum
N, g = 7, 0.6
well, top = uniform_energies(g, N)
_, _, matrix, source = master_solution(1.0, 0.3, well, top)
rates = np.sort(-np.linalg.eigvals(matrix).real)
predicted = np.sort(2*np.cosh(g) - 2*np.cos(np.pi*np.arange(1, N)/N))
assert np.allclose(rates, predicted, rtol=1e-8)
run = solve_ivp(lambda t, y: matrix @ y + source, (0, 30/rates[0]),
                np.zeros(N - 1), method="LSODA", rtol=1e-9, atol=1e-11)
late_flux = np.exp(g)*1.0 - np.exp(-g)*run.y[0, -1]
assert abs(late_flux/closed_flux(1.0, 0.3, g, N) - 1) < 1e-6

# Continuum drift-diffusion with D = 1 and L = 1, by quadrature
drop = 5.0
continuum = (1 - 0.2*np.exp(-drop))/quad(lambda x: np.exp(-drop*x), 0, 1)[0]
for N in (5, 10, 40):
    g = drop/(2*N)
    flux = master_solution(1/N, 0.2/N, *uniform_energies(g, N))[1][0]*N**2
    assert abs(flux/continuum/(np.sinh(g)/g) - 1) < 1e-8

# Rough example parameters: copper vacancies in a thin cuprous oxide film
T, W, nu = 350.0, 0.80, 1e13
spacing, N, V = 0.30, 8, 0.60
n0, nN = 1e11, 1e9
volume_per_cu, eps = 0.020, 7.0
hole_barrier, gap = 0.70, 2.0
kT = sc.k*T/sc.e
a = spacing/2
L = N*spacing
E = V/L
g = E*a/kT
R = nu*np.exp(-W/kT)
J = R*closed_flux(n0, nN, g, N)
n, flux, matrix, _ = master_solution(n0, nN, *uniform_energies(g, N))
assert abs(R*flux[0]/J - 1) < 1e-8
speed = volume_per_cu*J*1e-14

# At fixed field the strong-drop flux forgets thickness and far boundary
for other_N, other_nN in ((2*N, nN), (N, 0.0)):
    other = master_solution(n0, other_nN, *uniform_energies(g, other_N))[1][0]
    assert abs(other/flux[0] - 1) < 1e-7
strong = master_solution(n0, nN, *uniform_energies(6.0, N))[1][0]
assert abs(strong/(n0*np.exp(6.0)) - 1) < 1e-4

# Voltage of zero current by root search on the rate equations
def flux_at_voltage(voltage):
    gv = voltage/(2*N*kT)
    return master_solution(n0, nN, *uniform_energies(gv, N))[1][0]/n0

V_zero = brentq(flux_at_voltage, -0.5, 0.2)
assert abs(V_zero - kT*np.log(nN/n0)) < 1e-8

# Tilted sinusoidal barrier: numerical extrema against the derived heights
def barrier_factor(s):
    return np.sqrt(1 - s*s) + s*np.arcsin(s)

def numerical_barriers(force):
    def U(x):
        return -0.5*W*np.cos(np.pi*x/a) - force*x
    opt = {"xatol": 1e-10}
    low = minimize_scalar(U, bounds=(-a/2, a/2), method="bounded",
                          options=opt).fun
    right = -minimize_scalar(lambda x: -U(x), bounds=(a/2, 3*a/2),
                             method="bounded", options=opt).fun
    left = -minimize_scalar(lambda x: -U(x), bounds=(-3*a/2, -a/2),
                            method="bounded", options=opt).fun
    return right - low, left - low

for force in (E, 0.5*np.pi*W/(2*a)):
    s_test = 2*force*a/(np.pi*W)
    height = W*barrier_factor(s_test)
    assert np.allclose(numerical_barriers(force),
                       (height - force*a, height + force*a), atol=1e-8)
s = 2*E*a/(np.pi*W)
curvature_factor = (np.exp(-W*(barrier_factor(s) - 1)/kT)
                    * (1 - s*s)**0.25)

# Mean space charge at fixed total voltage; Gaussian charge in statC
e_esu = sc.e*sc.c*10
statvolt = sc.c*1e-6
field_step_unit = 4*np.pi*e_esu/eps*statvolt*1e-7   # V/nm per cm^-2
si_step = sc.e*1e4/(eps*sc.epsilon_0)*1e-9
assert abs(field_step_unit/si_step - 1) < 1e-6
density = n.copy()
for _ in range(100):
    rise = np.concatenate(([0], np.cumsum(field_step_unit*density[1:-1])))
    fields = E + rise - rise.mean()
    gs = fields*a/kT
    well = np.concatenate(([0], -2*np.cumsum(gs)))
    top = well[:-1] - gs
    new_density, charged_flux, _, _ = master_solution(n0, nN, well, top)
    change = np.max(abs(new_density - density))/n0
    density = new_density
assert change < 1e-10
space_factor = charged_flux[0]/flux[0]

# Leading images of one vacancy: repulsion at gas face, attraction at metal
image_strength = e_esu**2/sc.e/(4*eps)              # eV nm
face_distance = spacing
def image_energy(x):
    return image_strength*((eps - 1)/(eps + 1)/(face_distance + x)
                           - 1/(L + face_distance - x))

well, top = uniform_energies(g, N)
x_well = spacing*np.arange(N + 1)
x_top = x_well[:-1] + a
image_flux = master_solution(n0, nN, well + image_energy(x_well)/kT,
                             top + image_energy(x_top)/kT)[1][0]
image_factor = image_flux/flux[0]
first_shift = image_energy(a) - image_energy(0.0)

# Other scales: one-way hole current at the metal, classical bound on
# hole charge, motion, heat, occupation
richardson = 4*np.pi*sc.e*sc.m_e*sc.k**2/sc.h**3
hole_supply = richardson*T**2*np.exp(-hole_barrier/kT)*1e-4
valence_density = 2*(2*np.pi*sc.m_e*sc.k*T/sc.h**2)**1.5*1e-6
hole_sheet = valence_density*np.exp(-(hole_barrier - V)/kT)*kT/E*1e-7
slow_rate = R*np.min(-np.linalg.eigvals(matrix).real)
transit = N/(2*R*np.sinh(g))
kT_hot = sc.k*(T + 10)/sc.e
J_hot = nu*np.exp(-W/kT_hot)*closed_flux(n0, nN, E*a/kT_hot, N)

print(f"Temperature {T:.0f} K; kT = {kT:.5f} eV")
print(f"Barrier W = {W:.2f} eV; attempt frequency = {nu:.1e} 1/s")
print(f"Plane spacing 2a = {spacing:.2f} nm; N = {N}; L = {L:.2f} nm")
print(f"Driving drop V = {V:.2f} V; field size = {10*E:.3f} MV/cm")
print(f"Fixed densities n0 = {n0:.1e}, nN = {nN:.1e} cm^-2")
print(f"Oxide volume per Cu = {volume_per_cu:.3f} nm^3; epsilon = {eps:.1f}")
print(f"Barrier shift qEa = {E*a:.4f} eV; gamma = {g:.4f}")
print(f"Total drop 2N gamma = {2*N*g:.3f}; exp(-2N gamma) = {np.exp(-2*N*g):.3e}")
print(f"Zero-field hop rate R = {R:.3f} 1/s; sinh(gamma) = {np.sinh(g):.4f}")
print(f"Vacancy flux J = {J:.4e} cm^-2 s^-1")
print(f"Ionic current density size = {sc.e*J*1e6:.4f} uA/cm2")
print(f"Growth speed = {speed:.4e} nm/s; time per 0.30 nm = {spacing/speed:.1f} s")
print(f"J/(R n0 exp(gamma)) = {J/(R*n0*np.exp(g)):.4f}")
print("Densities n5 n6 n7 n8 (1e11 cm^-2): "
      + " ".join(f"{value/1e11:.4f}" for value in n[5:]))
print(f"Zero-current voltage = {V_zero:.4f} V")
print("Voltage sweep at L = 2.40 nm: V (V), J (cm^-2 s^-1), J/J_continuum")
for voltage in (-0.3, 0.0, 0.1, 0.3, 0.6):
    gv = voltage/(2*N*kT)
    ratio = 1.0 if gv == 0 else np.sinh(gv)/gv
    print(f"  {voltage:5.2f}  {R*closed_flux(n0, nN, gv, N):11.4e}  {ratio:.4f}")
print("Thickness sweep at V = 0.60 V: N, L (nm), gamma, speed (nm/s)")
for layers in (4, 8, 16, 32):
    gl = V/(2*layers*kT)
    v_l = volume_per_cu*R*closed_flux(n0, nN, gl, layers)*1e-14
    print(f"  {layers:2d}  {layers*spacing:.2f}  {gl:.4f}  {v_l:.4e}")
print(f"Slowest relaxation rate = {slow_rate:.2f} 1/s; transit = {transit:.4f} s")
print(f"Growth during transit = {speed*transit:.3e} nm")
print(f"Space charge: field from {10*fields[0]:.3f} to {10*fields[-1]:.3f} MV/cm")
print(f"Space charge multiplies J by {space_factor:.4f}")
print(f"Image model: end planes {face_distance:.2f} nm from the faces")
print(f"Image shift of first barrier = {first_shift:.4f} eV")
print(f"Image forces multiply J by {image_factor:.3f}")
print(f"Sinusoid: s = {s:.4f}; J multiplied by {curvature_factor:.4f}")
print(f"Rough site occupation n0*(2a)^2 = {n0*1e-14*spacing**2:.2e}")
print(f"Mean lateral vacancy distance = {1e7/np.sqrt(n0):.1f} nm")
print(f"J at {T+10:.0f} K / J at {T:.0f} K = {J_hot/J:.3f}")
print(f"Rough hole barrier = {hole_barrier:.2f} eV; rough gap = {gap:.1f} eV")
print(f"One-way thermionic hole current at metal = {hole_supply*1e6:.3e} uA/cm2")
print(f"One-way hole current / ionic current = {hole_supply/(sc.e*J):.3e}")
print(f"Classical upper bound on hole sheet at gas side = {hole_sheet:.3e} cm^-2")
print(f"Vacancy sheet in interior = {n[1:-1].sum():.3e} cm^-2")
print(f"Driving energy / gap = {V/gap:.2f}")
print(f"Largest relative flux error in tests = {worst_flux:.1e}")
print("verified")
```

Printed output:

```
Temperature 350 K; kT = 0.03016 eV
Barrier W = 0.80 eV; attempt frequency = 1.0e+13 1/s
Plane spacing 2a = 0.30 nm; N = 8; L = 2.40 nm
Driving drop V = 0.60 V; field size = 2.500 MV/cm
Fixed densities n0 = 1.0e+11, nN = 1.0e+09 cm^-2
Oxide volume per Cu = 0.020 nm^3; epsilon = 7.0
Barrier shift qEa = 0.0375 eV; gamma = 1.2433
Total drop 2N gamma = 19.893; exp(-2N gamma) = 2.293e-09
Zero-field hop rate R = 30.235 1/s; sinh(gamma) = 1.5894
Vacancy flux J = 9.6109e+12 cm^-2 s^-1
Ionic current density size = 1.5398 uA/cm2
Growth speed = 1.9222e-03 nm/s; time per 0.30 nm = 156.1 s
J/(R n0 exp(gamma)) = 0.9168
Densities n5 n6 n7 n8 (1e11 cm^-2): 0.9994 0.9931 0.9176 0.0100
Zero-current voltage = -0.1389 V
Voltage sweep at L = 2.40 nm: V (V), J (cm^-2 s^-1), J/J_continuum
  -0.30  -3.9871e+10  1.0657
   0.00   3.7416e+11  1.0000
   0.10   1.3091e+12  1.0072
   0.30   4.0063e+12  1.0657
   0.60   9.6109e+12  1.2783
Thickness sweep at V = 0.60 V: N, L (nm), gamma, speed (nm/s)
   4  1.20  2.4867  7.2189e-03
   8  2.40  1.2433  1.9222e-03
  16  4.80  0.6217  8.0122e-04
  32  9.60  0.3108  3.8200e-04
Slowest relaxation rate = 57.68 1/s; transit = 0.0832 s
Growth during transit = 1.600e-04 nm
Space charge: field from 2.414 to 2.583 MV/cm
Space charge multiplies J by 0.9516
Image model: end planes 0.30 nm from the faces
Image shift of first barrier = -0.0440 eV
Image forces multiply J by 4.571
Sinusoid: s = 0.0298; J multiplied by 0.9880
Rough site occupation n0*(2a)^2 = 9.00e-05
Mean lateral vacancy distance = 31.6 nm
J at 360 K / J at 350 K = 2.005
Rough hole barrier = 0.70 eV; rough gap = 2.0 eV
One-way thermionic hole current at metal = 1.226e+03 uA/cm2
One-way hole current / ionic current = 7.960e+02
Classical upper bound on hole sheet at gas side = 1.385e+10 cm^-2
Vacancy sheet in interior = 6.910e+11 cm^-2
Driving energy / gap = 0.30
Largest relative flux error in tests = 4.3e-14
verified
```
